# Image energy of an electron in silicon near silica: test program

```python
"""Image energy of an electron in silicon near thick silica.

Result under test (atomic units): W(d) = r / (4 eps1 d),
    r = (eps1 - eps2) / (eps1 + eps2)
d    : depth of the electron in silicon, measured from the interface
eps1 : static permittivity of silicon (z > 0)
eps2 : static permittivity of the oxide (z < 0)
W    : energy relative to the same electron deep in silicon
The formula is compared with a grid solution of the Poisson equation and
with the work done against the force of the bound interface charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import ai_zeros

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_MEV = const.physical_constants["Hartree energy in eV"][0] * 1e3
FIELD_MVCM = const.physical_constants["atomic unit of electric field"][0] * 1e-8

EPS_SI, EPS_OX = 11.7, 3.9
DEPTH_NM = 1.0
depth = DEPTH_NM / BOHR_NM


def reflection(eps1, eps2):
    return (eps1 - eps2) / (eps1 + eps2)


def image_energy(d, eps1=EPS_SI, eps2=EPS_OX):
    return reflection(eps1, eps2) / (4 * eps1 * d)


def poisson_energy(d, profile, eps1=EPS_SI, gate=None, sheet=0.0):
    """Half of charge times induced potential, from the Poisson equation.

    profile(z) gives the permittivity; gate is the depth of a grounded
    metal plane below z = 0; sheet is the density response (dn/dmu) of a
    thin electron layer at the depth of the charge.
    """
    per_depth = 200
    h = d / per_depth
    n_left = int(round((3 * d if gate is None else gate) / h))
    n_nodes = n_left + 3 * per_depth + 1
    source = n_left + per_depth
    edges = (np.arange(n_nodes - 1) + 0.5 - n_left) * h

    def potential(k, eps_edge, grounded):
        band = np.zeros((3, n_nodes))
        band[0, 1:] = -eps_edge / h
        band[2, :-1] = -eps_edge / h
        cell = eps_edge * (1 / h + k**2 * h / 2)
        band[1, :-1] += cell
        band[1, 1:] += cell
        # outside the grid the potential decays as exp(-k |z|)
        band[1, 0] += 1e12 if grounded else k * eps_edge[0]
        band[1, -1] += k * eps_edge[-1]
        band[1, source] += 4 * np.pi * sheet
        rhs = np.zeros(n_nodes)
        rhs[source] = 4 * np.pi
        return solve_banded((1, 1), band, rhs)[source]

    eps_real = profile(edges)
    eps_bulk = np.full(n_nodes - 1, eps1)
    nodes, weights = np.polynomial.legendre.leggauss(80)
    k_max = 15 / d
    total = 0.0
    for x, w in zip(nodes, weights):
        k = k_max * (x + 1) / 2
        induced = (potential(k, eps_real, gate is not None)
                   - potential(k, eps_bulk, False))
        total += w * k_max / 2 * k * induced / (4 * np.pi)
    return total


def sharp(eps1, eps2):
    return lambda z: np.where(z > 0, eps1, eps2)


# ---- the main formula against the Poisson equation -----------------------
w_main = image_energy(depth)
w_poisson = poisson_energy(depth, sharp(EPS_SI, EPS_OX))
assert abs(w_poisson / w_main - 1) < 2e-3  # grid error
EPS_HIGH = 22.0  # an oxide more polarizable than silicon: attraction
w_high = image_energy(depth, EPS_SI, EPS_HIGH)
w_high_poisson = poisson_energy(depth, sharp(EPS_SI, EPS_HIGH))
assert w_high < 0 and abs(w_high_poisson / w_high - 1) < 5e-3


# ---- force of the bound interface charge, and the work against it --------
CHARGE = -1.0


def bound_charge(rho, z):
    normal_field = -CHARGE / EPS_SI * z / (rho**2 + z**2) ** 1.5
    # continuity of the normal displacement across the charged interface
    return ((EPS_OX - EPS_SI) * normal_field
            / (2 * np.pi * (EPS_SI + EPS_OX)))


def force(z):
    def ring(u):
        rho = z * u
        return (CHARGE * bound_charge(rho, z) * z / (rho**2 + z**2) ** 1.5
                * 2 * np.pi * rho * z)
    return quad(ring, 0, np.inf)[0]


total_bound = quad(lambda u: bound_charge(depth * u, depth) * 2 * np.pi
                   * depth**2 * u, 0, np.inf)[0]
work = quad(lambda s: force(depth / s) * depth / s**2, 0, 1)[0]
assert abs(total_bound - CHARGE * reflection(EPS_SI, EPS_OX) / EPS_SI) < 1e-6
assert abs(force(depth) * depth / w_main - 1) < 1e-6
assert abs(work / w_main - 1) < 1e-6
assert 14.5 < w_main * HARTREE_MEV < 15.5

# ---- neglected: fast response of the oxide -------------------------------
EPS_OX_FAST = 2.1
w_fast = image_energy(depth, EPS_SI, EPS_OX_FAST)

# ---- neglected: graded transition layer on the oxide side ----------------
LAYER_NM = 0.5
layer = LAYER_NM / BOHR_NM
w_graded = poisson_energy(
    depth, lambda z: np.interp(z, [-layer, 0.0], [EPS_OX, EPS_SI]))

# ---- neglected: metal gate behind an oxide of finite thickness -----------
OXIDE_NM = 10.0
oxide = OXIDE_NM / BOHR_NM
r = reflection(EPS_SI, EPS_OX)
orders = np.arange(1, 80)
w_gate = (r / depth - (1 - r**2) * np.sum(
    r ** (orders - 1.0) / (depth + orders * oxide))) / (4 * EPS_SI)
w_gate_poisson = poisson_energy(depth, sharp(EPS_SI, EPS_OX), gate=oxide)
assert abs(w_gate_poisson / w_gate - 1) < 3e-3  # grid error

# ---- neglected: quantum spread in a uniform surface field ----------------
FIELD, MASS_NORMAL = 1.0, 0.92
field = FIELD / FIELD_MVCM
step = 0.005 / BOHR_NM
z_grid = step * np.arange(1, 2401)


def ground_state(potential):
    diagonal = 1 / (MASS_NORMAL * step**2) + potential
    off = np.full(len(z_grid) - 1, -0.5 / (MASS_NORMAL * step**2))
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, 0))
    return energy[0], vector[:, 0] ** 2


e_plain, density = ground_state(field * z_grid)
e_image, _ = ground_state(field * z_grid + image_energy(z_grid))
mean_depth = np.sum(density * z_grid)
first_order = np.sum(density * image_energy(z_grid))
shift = e_image - e_plain
e_airy = -ai_zeros(1)[0][0] * (field**2 / (2 * MASS_NORMAL)) ** (1 / 3)
assert abs(e_plain / e_airy - 1) < 1e-4
assert 0 < first_order - shift < 0.1 * first_order

# ---- neglected: leakage into the oxide -----------------------------------
BARRIER_EV, MASS_OXIDE = 3.1, 0.5
decay = 1 / np.sqrt(2 * MASS_OXIDE * BARRIER_EV * 1e3 / HARTREE_MEV)

# ---- neglected: screening by the inversion layer -------------------------
TEMPERATURE, MASS_PLANE, DEGENERACY = 300.0, 0.19, 4
thermal = const.k * TEMPERATURE / const.e * 1e3 / HARTREE_MEV
sheet_density = EPS_SI * field / (4 * np.pi)
states = DEGENERACY * MASS_PLANE / (2 * np.pi)
response = states * (1 - np.exp(-sheet_density / (states * thermal)))
w_sheet = poisson_energy(depth, sharp(EPS_SI, EPS_OX), sheet=response)


def screened_difference(k):
    with_oxide = (1 + r * np.exp(-2 * k * depth)) / EPS_SI
    bulk = 1 / EPS_SI
    s = 2 * np.pi * response
    return 0.5 * (k * with_oxide / (k + s * with_oxide)
                  - k * bulk / (k + s * bulk))


w_sheet_formula = quad(screened_difference, 0, 15 / depth, limit=200)[0]
assert abs(w_sheet / w_sheet_formula - 1) < 5e-3  # grid error


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


mev = HARTREE_MEV
show("permittivity of silicon", EPS_SI, digits=1)
show("permittivity of silica", EPS_OX, digits=1)
show("depth of electron", DEPTH_NM, "nm", 1)
show("depth of electron", depth, "bohr", 3)
show("one hartree", mev, "meV", 1)
show("ratio r (image charge / charge)", r, digits=4)
show("total bound interface charge / charge", total_bound / CHARGE, digits=4)
show("image energy, formula", w_main * mev, "meV")
show("image energy, formula", w_main * 1e3, "millihartree", 4)
show("image energy, Poisson grid", w_poisson * mev, "meV")
show("image energy, work against force", work * mev, "meV")
show("repulsive force / elementary charge", force(depth) * FIELD_MVCM,
     "MV/cm", 3)
for other_nm in (0.5, 2.0, 5.0):
    show(f"image energy at {other_nm} nm",
         image_energy(other_nm / BOHR_NM) * mev, "meV")
show("temperature", TEMPERATURE, "K", 0)
show("thermal energy kT", thermal * mev, "meV")
show("test oxide of high permittivity", EPS_HIGH, digits=1)
show("  image energy, formula", w_high * mev, "meV")
show("  image energy, Poisson grid", w_high_poisson * mev, "meV")
show("fast permittivity of silica (rough)", EPS_OX_FAST, digits=1)
show("  image energy, fast oxide", w_fast * mev, "meV")
show("graded layer width (rough)", LAYER_NM, "nm", 1)
show("  image energy, graded layer", w_graded * mev, "meV")
show("oxide thickness in front of metal gate", OXIDE_NM, "nm", 0)
show("  image energy with gate, series", w_gate * mev, "meV")
show("  image energy with gate, Poisson grid", w_gate_poisson * mev, "meV")
show("surface field in silicon", FIELD, "MV/cm", 1)
show("  field in oxide", FIELD * EPS_SI / EPS_OX, "MV/cm", 1)
show("  mass normal to interface (rough)", MASS_NORMAL, "electron masses")
show("  lowest level without image term", e_plain * mev, "meV", 1)
show("  lowest level with image term", e_image * mev, "meV", 1)
show("  shift by image term", shift * mev, "meV")
show("  first-order shift", first_order * mev, "meV")
show("  mean depth without image term", mean_depth * BOHR_NM, "nm")
show("oxide barrier (rough)", BARRIER_EV, "eV", 1)
show("  mass in oxide (rough)", MASS_OXIDE, "electron masses", 1)
show("  decay length of wave function in oxide", decay * BOHR_NM, "nm", 3)
show("in-plane mass (rough)", MASS_PLANE, "electron masses")
show("  spin and valley degeneracy", DEGENERACY, digits=0)
print(f"  inversion density: {sheet_density / (BOHR_NM * 1e-7)**2:.2e} cm^-2")
show("  image energy screened by sheet, Poisson grid", w_sheet * mev, "meV")
show("  image energy screened by sheet, integral",
     w_sheet_formula * mev, "meV")
print("checks complete")
```

It prints:

```
permittivity of silicon: 11.7
permittivity of silica: 3.9
depth of electron: 1.0 nm
depth of electron: 18.897 bohr
one hartree: 27211.4 meV
ratio r (image charge / charge): 0.5000
total bound interface charge / charge: 0.0427
image energy, formula: 15.38 meV
image energy, formula: 0.5654 millihartree
image energy, Poisson grid: 15.38 meV
image energy, work against force: 15.38 meV
repulsive force / elementary charge: 0.154 MV/cm
image energy at 0.5 nm: 30.77 meV
image energy at 2.0 nm: 7.69 meV
image energy at 5.0 nm: 3.08 meV
temperature: 300 K
thermal energy kT: 25.85 meV
test oxide of high permittivity: 22.0
  image energy, formula: -9.40 meV
  image energy, Poisson grid: -9.40 meV
fast permittivity of silica (rough): 2.1
  image energy, fast oxide: 21.40 meV
graded layer width (rough): 0.5 nm
  image energy, graded layer: 12.22 meV
oxide thickness in front of metal gate: 10 nm
  image energy with gate, series: 12.43 meV
  image energy with gate, Poisson grid: 12.43 meV
surface field in silicon: 1.0 MV/cm
  field in oxide: 3.0 MV/cm
  mass normal to interface (rough): 0.92 electron masses
  lowest level without image term: 174.3 meV
  lowest level with image term: 191.0 meV
  shift by image term: 16.72 meV
  first-order shift: 17.23 meV
  mean depth without image term: 1.16 nm
oxide barrier (rough): 3.1 eV
  mass in oxide (rough): 0.5 electron masses
  decay length of wave function in oxide: 0.157 nm
in-plane mass (rough): 0.19 electron masses
  spin and valley degeneracy: 4
  inversion density: 6.47e+12 cm^-2
  image energy screened by sheet, Poisson grid: 1.62 meV
  image energy screened by sheet, integral: 1.62 meV
checks complete
```
